# How slowly does a purged dead leg lose its precursor?: a numerical check

```python
# Result under test: a leg closed at x=0 and perfectly purged at x=L
# loses its slowest diffusion mode with tau = 4 L^2 / (pi^2 D).
# L: leg length, D: diffusivity, a: bore radius, delta: extra length that
# represents diffusion resistance outside the mouth, s: wall/gas storage.
# Calculations are in SI units; printed values carry their own units.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jnp_zeros

cm = 1e-2
L = 5 * cm
D = 1 * cm**2
a = 0.23 * cm
temperature = 300.0
pressure = 400 * const.torr
mole_fraction = 0.01
collision_diameter = 0.35e-9   # rough value
monolayer = 1e19               # rough molecules per square metre
viscosity = 9e-6               # rough value for hydrogen, Pa s
mass_silane = 32.12 * const.atomic_mass
mass_hydrogen = 2.016 * const.atomic_mass


def mode_time(n, length=L, diffusivity=D):
    return 4 * length**2 / ((2*n + 1)**2 * np.pi**2 * diffusivity)


def diffusion_matrix(cells, delta=0.0):
    """Loss matrix from flux balances on equal cells."""
    h = L / cells
    matrix = np.zeros((cells, cells))
    for i in range(cells - 1):
        conductance = D / h**2
        matrix[i, i] += conductance
        matrix[i + 1, i + 1] += conductance
        matrix[i, i + 1] -= conductance
        matrix[i + 1, i] -= conductance
    matrix[-1, -1] += D / (h * (h/2 + delta))
    return matrix


# Mode times from diagonalization
cells = 400
rates, vectors = eigh(diffusion_matrix(cells))
assert rates[0] > 0
for n in range(3):
    assert abs(rates[n] * mode_time(n) - 1) < 2e-4
tau = mode_time(0)
shape = vectors[:, 0] / vectors[0, 0]
centres = (np.arange(cells) + 0.5) * L / cells
assert np.max(np.abs(shape - np.cos(np.pi*centres/(2*L)))) < 1e-4

# Content after a uniform fill: matrix evolution against mode series
weights = vectors.sum(axis=0)**2 / cells


def content_matrix(t):
    return float(np.sum(weights * np.exp(-rates*t)))


def content_series(t):
    n = np.arange(200)
    return float(np.sum(8/((2*n + 1)**2*np.pi**2)
                        * np.exp(-t/mode_time(n))))


times = [1.0, 5.0, tau, 20.0, 40.0]
for t in times:
    assert abs(content_matrix(t)/content_series(t) - 1) < 1e-4
late_tau = 10 / np.log(content_matrix(30)/content_matrix(40))
assert abs(late_tau/tau - 1) < 1e-4
target = 1e-3
clean_time = tau * np.log(8/(np.pi**2*target))
clean_matrix = brentq(lambda t: content_matrix(t)-target, 20, 120)
assert abs(clean_time/clean_matrix - 1) < 1e-4

# Slowest transverse mode, angular order one, with a no-flux wall
radial_cells = 300
dr = a / radial_cells
r = (np.arange(radial_cells) + 0.5) * dr
stiffness = np.diag(dr / r)
for i in range(radial_cells - 1):
    conductance = (i + 1) * dr / dr
    stiffness[i, i] += conductance
    stiffness[i + 1, i + 1] += conductance
    stiffness[i, i + 1] -= conductance
    stiffness[i + 1, i] -= conductance
radial_rate = D * eigh(stiffness, np.diag(r*dr), eigvals_only=True)[0]
bessel_zero = jnp_zeros(1, 1)[0]
transverse_time = a**2 / (bessel_zero**2 * D)
assert abs(radial_rate*transverse_time - 1) < 1e-3

# Mean steady resistance outside a flanged mouth, assuming uniform flux
# and a purge that removes precursor farther out
delta = 8*a/(3*np.pi)
disk_integral = dblquad(
    lambda angle, q: 2*q*(-q*np.cos(angle)
                         + np.sqrt(max(0, 1-q*q*np.sin(angle)**2))),
    0, 1, 0, 2*np.pi, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(a*disk_integral/(2*np.pi)/delta - 1) < 1e-6
y = brentq(lambda z: z*np.sin(z)-(L/delta)*np.cos(z), 0.1, np.pi/2)
tau_stagnant = L**2/(D*y**2)
stagnant_rate = eigh(diffusion_matrix(cells, delta), eigvals_only=True)[0]
assert abs(stagnant_rate*tau_stagnant - 1) < 1e-4
tau_swept = mode_time(0, length=L-2*a)

# Fast reversible wall uptake, computed with separate gas and wall fields
number_density = pressure/(const.k*temperature)
gas_per_wall_area = mole_fraction*number_density*a/2
wall_ratio = monolayer/gas_per_wall_area
small_cells = 80
gas_loss = diffusion_matrix(small_cells)
identity = np.eye(small_cells)
release_rate = 1e3
for s in (wall_ratio, 2.0):
    coupled = np.block([
        [gas_loss+s*release_rate*identity, -release_rate*identity],
        [-s*release_rate*identity, release_rate*identity]])
    slow_rate = np.min(np.linalg.eigvals(coupled).real)
    assert abs(slow_rate*tau*(1+s) - 1) < 1e-3


# Hard-sphere estimate of diffusivity and other limits
def hard_sphere_diffusivity(temp, press):
    reduced = mass_silane*mass_hydrogen/(mass_silane+mass_hydrogen)
    density = press/(const.k*temp)
    return (3/(8*density*collision_diameter**2)
            * np.sqrt(const.k*temp/(2*np.pi*reduced)))


D_estimate = hard_sphere_diffusivity(temperature, pressure)
assert 0.5 < D_estimate/D < 2
warm_factor = hard_sphere_diffusivity(350, pressure)/D_estimate
low_pressure_factor = (hard_sphere_diffusivity(temperature, 100*const.torr)
                       / D_estimate)
tau_warm = mode_time(0, diffusivity=D*warm_factor)
tau_low_pressure = mode_time(0, diffusivity=D*low_pressure_factor)
relative_density = mole_fraction*(mass_silane/mass_hydrogen-1)
kinematic_viscosity = viscosity/(number_density*mass_hydrogen)
rayleigh = (const.g*relative_density*a**4
            / (L*kinematic_viscosity*D))
mean_free_path = 1/(np.sqrt(2)*np.pi*collision_diameter**2*number_density)
knudsen = mean_free_path/(2*a)
assert rayleigh < 0.1 and knudsen < 0.01

print(f"Leg length L: {L/cm:.1f} cm")
print(f"Diffusivity D: {D/cm**2:.1f} cm2/s")
print(f"Bore radius a: {a/cm:.2f} cm")
print(f"Pressure: {pressure/const.torr:.0f} Torr")
print(f"Temperature: {temperature:.0f} K")
print(f"Initial silane mole fraction: {100*mole_fraction:.1f} %")
print(f"Scale L^2/D: {L**2/D:.1f} s")
print(f"Slowest wavenumber pi/(2L): {np.pi/(2*L)*cm:.4f} 1/cm")
print(f"Slowest decay rate, formula: {1/tau:.5f} 1/s")
print(f"Slowest time constant, formula: {tau:.3f} s")
print(f"Slowest time constant, matrix: {1/rates[0]:.3f} s")
print(f"Second time constant, formula: {mode_time(1):.3f} s")
print(f"Second time constant, matrix: {1/rates[1]:.3f} s")
print(f"Late content time constant, matrix: {late_tau:.3f} s")
print(f"First-mode share of uniform fill: {100*8/np.pi**2:.2f} %")
for t in times:
    print(f"Content left at {t:.2f} s: {100*content_series(t):.2f} %")
print(f"Target content: {100*target:.1f} %")
print(f"Time to target, one mode: {clean_time:.2f} s")
print(f"Time to target, matrix: {clean_matrix:.2f} s")
print(f"Slowest transverse time: {transverse_time:.4f} s")
print(f"Rough collision diameter: {collision_diameter*1e9:.2f} nm")
print(f"Hard-sphere D estimate: {D_estimate/cm**2:.2f} cm2/s")
print(f"Stagnant-mouth extra length: {delta/cm:.3f} cm")
print(f"Time constant, stagnant mouth: {tau_stagnant:.2f} s")
print(f"Change, stagnant mouth: {100*(tau_stagnant/tau-1):.1f} %")
print(f"Time constant, one diameter swept: {tau_swept:.2f} s")
print(f"Change, one diameter swept: {100*(tau_swept/tau-1):.1f} %")
print(f"Rough monolayer: {monolayer*cm**2:.1e} molecules/cm2")
print(f"Monolayer/gas content at start: {wall_ratio:.3f} (no unit)")
print(f"Time constant, linear uptake at this ratio: "
      f"{tau*(1+wall_ratio):.2f} s")
print(f"Monolayer/gas content at target: {wall_ratio/target:.1f} (no unit)")
print(f"Time constant at 350 K, 400 Torr (hard spheres): {tau_warm:.2f} s")
print(f"Time constant at 300 K, 100 Torr: {tau_low_pressure:.2f} s")
print(f"Rough hydrogen viscosity: {viscosity:.1e} Pa s")
print(f"Relative density difference: {100*relative_density:.1f} %")
print(f"Rayleigh number: {rayleigh:.3f} (no unit)")
print(f"Rough mean free path: {mean_free_path*1e9:.0f} nm")
print(f"Mean free path/bore diameter: {knudsen:.1e} (no unit)")
print("verified")
```

It prints:

```
Leg length L: 5.0 cm
Diffusivity D: 1.0 cm2/s
Bore radius a: 0.23 cm
Pressure: 400 Torr
Temperature: 300 K
Initial silane mole fraction: 1.0 %
Scale L^2/D: 25.0 s
Slowest wavenumber pi/(2L): 0.3142 1/cm
Slowest decay rate, formula: 0.09870 1/s
Slowest time constant, formula: 10.132 s
Slowest time constant, matrix: 10.132 s
Second time constant, formula: 1.126 s
Second time constant, matrix: 1.126 s
Late content time constant, matrix: 10.132 s
First-mode share of uniform fill: 81.06 %
Content left at 1.00 s: 77.43 %
Content left at 5.00 s: 49.59 %
Content left at 10.13 s: 29.82 %
Content left at 20.00 s: 11.26 %
Content left at 40.00 s: 1.56 %
Target content: 0.1 %
Time to target, one mode: 67.86 s
Time to target, matrix: 67.86 s
Slowest transverse time: 0.0156 s
Rough collision diameter: 0.35 nm
Hard-sphere D estimate: 1.09 cm2/s
Stagnant-mouth extra length: 0.195 cm
Time constant, stagnant mouth: 10.94 s
Change, stagnant mouth: 8.0 %
Time constant, one diameter swept: 8.35 s
Change, one diameter swept: -17.6 %
Rough monolayer: 1.0e+15 molecules/cm2
Monolayer/gas content at start: 0.068 (no unit)
Time constant, linear uptake at this ratio: 10.82 s
Monolayer/gas content at target: 67.5 (no unit)
Time constant at 350 K, 400 Torr (hard spheres): 8.04 s
Time constant at 300 K, 100 Torr: 2.53 s
Rough hydrogen viscosity: 9.0e-06 Pa s
Relative density difference: 14.9 %
Rayleigh number: 0.039 (no unit)
Rough mean free path: 143 nm
Mean free path/bore diameter: 3.1e-05 (no unit)
verified
```
